\section*{Fluctuation amplitude for correlated frozen impurities}

\subsection*{Statement}

A semiconductor contains singly charged donors of concentration $N_D$ and acceptors of concentration $N_A$, with $N=N_D+N_A$. The impurities are mobile down to a freezing temperature $T_0$, where they form a weakly coupled classical plasma. Below $T_0$ they keep the positions they had at $T_0$. In the limit of complete compensation the charge structure factor of the frozen arrangement is
\begin{equation}
S(q)=\frac{q^2}{q^2+k_0^2},\qquad k_0^2=\frac{Ne^2}{\varepsilon k_BT_0},
\label{eq:S}
\end{equation}
and the unscreened potential energy of an electron has the finite variance
\begin{equation}
\sigma^2=\frac{Ne^4}{4\pi\varepsilon^2k_0}=k_BT_0\,\frac{e^2k_0}{4\pi\varepsilon}.
\label{eq:sigma}
\end{equation}
If $n=|N_D-N_A|$ is the concentration of free carriers, the variance tends to \eqref{eq:sigma} as $n/N\to0$, and the limit does not contain $n$.

\paragraph{Conventions.} SI units are used, $e>0$ is the elementary charge, and $\varepsilon=\varepsilon_r\varepsilon_0$ is the static permittivity, taken as the same at all temperatures. In Gaussian units \eqref{eq:S} and \eqref{eq:sigma} read $k_0^2=4\pi Ne^2/(\varepsilon_rk_BT_0)$ and $\sigma^2=k_BT_0e^2k_0/\varepsilon_r$. The Fourier transform in a volume $V$ is $f_{\mathbf q}=\int f(\mathbf r)\,e^{-i\mathbf q\cdot\mathbf r}\,d^3r$. The potential energy $U(\mathbf r)$ of an electron is measured from its spatial mean, and $\sigma^2=\langle U^2\rangle$.

\paragraph{Premises.}
\begin{enumerate}
\item All impurities are ionised point charges $\pm e$. At $T_0$ they are in equilibrium, and their free energy is kept to second order in the density fluctuations. This requires $\Gamma=e^2k_0/(4\pi\varepsilon k_BT_0)\ll1$.
\item The arrangement at any $T\le T_0$ is the one reached at $T_0$.
\item The free carriers have one sign and the same concentration $n$ at $T_0$ and at $T$. They obey Boltzmann statistics and respond linearly to the potential. Thermally generated electron--hole pairs are left out.
\end{enumerate}

\subsection*{Problem 1. From structure factor to variance}

Let impurity $i$ sit at $\mathbf r_i$ with charge number $z_i=\pm1$, let $\rho(\mathbf r)=\sum_iz_i\delta(\mathbf r-\mathbf r_i)$, and define $S(q)$ by $\langle|\rho_{\mathbf q}|^2\rangle=NV\,S(q)$ for $\mathbf q\neq0$. The carriers screen with inverse length $\kappa$. Show that
\begin{equation}
\sigma^2=\frac{Ne^4}{2\pi^2\varepsilon^2}\int_0^\infty\frac{q^2S(q)}{(q^2+\kappa^2)^2}\,dq ,
\label{eq:general}
\end{equation}
and that impurities placed independently at random give
\begin{equation}
\sigma_{\mathrm P}^2=\frac{Ne^4}{8\pi\varepsilon^2\kappa}.
\label{eq:poisson}
\end{equation}

\paragraph{Solution.} With linear screening the electrostatic potential $\phi$ obeys $-\nabla^2\phi+\kappa^2\phi=e\rho/\varepsilon$ for $\mathbf q\neq0$. The electron energy is $U=-e\phi$, so
\begin{equation}
U_{\mathbf q}=-\frac{e^2}{\varepsilon(q^2+\kappa^2)}\,\rho_{\mathbf q}.
\end{equation}
The component $\mathbf q=0$ is absent because $U$ is measured from its mean. Parseval's theorem gives
\begin{equation}
\sigma^2=\frac1{V^2}\sum_{\mathbf q}\langle|U_{\mathbf q}|^2\rangle
\;\to\;\frac1V\int\frac{d^3q}{(2\pi)^3}\,\langle|U_{\mathbf q}|^2\rangle .
\end{equation}
Inserting $\langle|\rho_{\mathbf q}|^2\rangle=NVS(q)$ and $d^3q=4\pi q^2dq$ produces \eqref{eq:general}.

For independent positions the cross terms in $\langle|\rho_{\mathbf q}|^2\rangle$ average to zero when $\mathbf q\ne0$. What remains is $\sum_iz_i^2=NV$, hence $S=1$. The integral $\int_0^\infty q^2(q^2+\kappa^2)^{-2}dq=\pi/(4\kappa)$ then gives \eqref{eq:poisson}.

This variance diverges as $\kappa\to0$. The source is large regions. A sphere of radius $R$ holds a root-mean-square excess charge $e\,(4\pi NR^3/3)^{1/2}$, which produces at its surface an energy of magnitude
\begin{equation}
\frac{e^2}{4\pi\varepsilon R}\left(\frac{4\pi NR^3}{3}\right)^{1/2}\propto R^{1/2}.
\end{equation}
Without screening nothing limits $R$. A finite unscreened variance therefore needs a structure factor that vanishes at small $q$.

\subsection*{Problem 2. Structure factor of the frozen plasma}

Take $n\to0$, so that no carriers take part at $T_0$. Derive \eqref{eq:S}, and show that it describes each impurity as surrounded by a cloud of total charge number opposite to its own.

\paragraph{Solution.} Without interaction the charge fluctuation is that of independent positions, $\langle|\rho_{\mathbf q}|^2\rangle=NV$. A quadratic free energy reproduces this value if its coefficient is $k_BT_0/N$. The Coulomb energy adds the coefficient $e^2/(\varepsilon q^2)$, so to second order
\begin{equation}
F=\frac1{2V}\sum_{\mathbf q\neq0}\left[\frac{k_BT_0}{N}+\frac{e^2}{\varepsilon q^2}\right]|\rho_{\mathbf q}|^2 .
\label{eq:F}
\end{equation}
Since $\rho(\mathbf r)$ is real, $\mathbf q$ and $-\mathbf q$ belong to one complex amplitude. Its Boltzmann weight is $\exp(-A|\rho_{\mathbf q}|^2/(Vk_BT_0))$, where $A$ is the bracket in \eqref{eq:F}. The Gaussian average is $\langle|\rho_{\mathbf q}|^2\rangle=Vk_BT_0/A$, and therefore
\begin{equation}
S(q)=\frac{k_BT_0/N}{k_BT_0/N+e^2/(\varepsilon q^2)}=\frac{q^2}{q^2+k_0^2}.
\end{equation}
Donors and acceptors enter through the sum $N=N_D+N_A$, because both signs contribute $z_i^2=1$.

To read the result in space, write $S(q)=1-k_0^2/(q^2+k_0^2)$. The first term is the impurity itself. The second is the transform of the cloud density
\begin{equation}
g(r)=-\frac{k_0^2}{4\pi r}\,e^{-k_0r},
\label{eq:cloud}
\end{equation}
given in units of the charge of the central impurity. At $q=0$ the transform equals $-1$, so the cloud carries exactly the opposite charge. The other impurities form this cloud, and it is frozen in together with them.

\subsection*{Problem 3. The unscreened amplitude}

Set $\kappa=0$ and derive \eqref{eq:sigma}. Find the share of the variance that comes from wave numbers below $k_0$, and interpret the factor that multiplies $k_BT_0$.

\paragraph{Solution.} With \eqref{eq:S} in \eqref{eq:general} and $\kappa=0$, the factor $q^2$ of the structure factor and the factor $q^2$ of the volume element cancel the $q^{-4}$ of the squared Coulomb potential:
\begin{equation}
\sigma^2=\frac{Ne^4}{2\pi^2\varepsilon^2}\int_0^\infty\frac{dq}{q^2+k_0^2}
=\frac{Ne^4}{2\pi^2\varepsilon^2}\,\frac{\pi}{2k_0}
=\frac{Ne^4}{4\pi\varepsilon^2k_0}.
\end{equation}
The definition of $k_0$ gives $Ne^2/\varepsilon=k_0^2k_BT_0$, which turns this into the second form of \eqref{eq:sigma}. Eliminating $k_0$ leads to
\begin{equation}
\sigma^2=\frac{e^3\,(Nk_BT_0)^{1/2}}{4\pi\,\varepsilon^{3/2}} .
\label{eq:explicit}
\end{equation}
At fixed $\varepsilon$ the amplitude $\sigma$ thus grows as $(NT_0)^{1/4}$.

The share from $q<Q$ is $(2/\pi)\arctan(Q/k_0)$. For $Q=k_0$ it is one half.

The potential of an impurity together with its cloud is proportional to $e^{-k_0r}/r$, and that of the bare impurity to $1/r$. The cloud alone contributes the difference, which tends to $-k_0$ at $r=0$. The interaction energy of an impurity with its own cloud is therefore $-w$ with
\begin{equation}
w=\frac{e^2k_0}{4\pi\varepsilon},\qquad \sigma^2=k_BT_0\,w .
\end{equation}

\subsection*{Problem 4. Independence of the carrier concentration}

Now let carriers of concentration $n$ be present both during freezing and at the temperature $T\le T_0$. Put $\theta=T/T_0$ and
\begin{equation}
s=\left(\frac{nT_0}{NT}\right)^{1/2},\qquad b=\left(1+\frac nN\right)^{1/2}=(1+\theta s^2)^{1/2}.
\end{equation}
Show that the variance $\sigma_n^2$ at $T$ obeys
\begin{equation}
\frac{\sigma_n^2}{\sigma^2}=\frac{2b+(1+\theta)s}{2(b+s)^2},
\label{eq:ratio}
\end{equation}
that this ratio lies below 1 for $n>0$, and that it tends to 1 as $n/N\to0$.

\paragraph{Solution.} \emph{Structure factor.} Let $c_{\mathbf q}$ be the carrier charge density in units of $e$. At $T_0$ the bracket of \eqref{eq:F} with its factor $|\rho_{\mathbf q}|^2$ is replaced by
\begin{equation}
\frac{k_BT_0}{N}|\rho_{\mathbf q}|^2+\frac{k_BT_0}{n}|c_{\mathbf q}|^2+\frac{e^2}{\varepsilon q^2}|\rho_{\mathbf q}+c_{\mathbf q}|^2 .
\end{equation}
Integrating the Boltzmann weight over $c_{\mathbf q}$ leaves, apart from a constant, the minimum of this form. It lies at $c_{\mathbf q}=-\rho_{\mathbf q}\kappa_0^2/(q^2+\kappa_0^2)$ with $\kappa_0^2=ne^2/(\varepsilon k_BT_0)$. The remaining coefficient of $|\rho_{\mathbf q}|^2$ is $k_BT_0/N+e^2/[\varepsilon(q^2+\kappa_0^2)]$, so
\begin{equation}
S(q)=\frac{q^2+\kappa_0^2}{q^2+B^2},\qquad B^2=k_0^2+\kappa_0^2 .
\label{eq:Sn}
\end{equation}

\emph{Integral.} At $T$ the impurities stay in place while the carriers screen with $\kappa^2=ne^2/(\varepsilon k_BT)$. Equation \eqref{eq:general} needs
\begin{equation}
J=\int_0^\infty\frac{q^2(q^2+\kappa_0^2)}{(q^2+\kappa^2)^2(q^2+B^2)}\,dq .
\end{equation}
Partial fractions give
\begin{equation}
\int_0^\infty\frac{q^2\,dq}{(q^2+\kappa^2)(q^2+B^2)}=\frac{\pi}{2(\kappa+B)} ,
\end{equation}
and differentiation with respect to $\kappa$ gives
\begin{equation}
\int_0^\infty\frac{q^2\,dq}{(q^2+\kappa^2)^2(q^2+B^2)}=\frac{\pi}{4\kappa(\kappa+B)^2}.
\end{equation}
With $q^2+\kappa_0^2=(q^2+\kappa^2)-(\kappa^2-\kappa_0^2)$ the two results combine to
\begin{equation}
J=\frac{\pi}{4(\kappa+B)^2}\left[2B+\kappa+\frac{\kappa_0^2}{\kappa}\right].
\label{eq:J}
\end{equation}

\emph{Ratio.} The unscreened integral of Problem 3 is $\pi/(2k_0)$. Since $\kappa_0^2/\kappa^2=\theta$, $\kappa=sk_0$ and $B=bk_0$, the quotient of $J$ and $\pi/(2k_0)$ is \eqref{eq:ratio}.

\emph{Bound and limit.} For $n>0$ and $\theta\le1$ one has $b>1$. Hence $2b^2>2b$ and $4bs>(1+\theta)s$, so the denominator $2b^2+4bs+2s^2$ exceeds the numerator. As $n/N\to0$ at fixed $\theta$, $s\to0$ and $b\to1$, and the ratio tends to 1. To first order,
\begin{equation}
\frac{\sigma_n^2}{\sigma^2}= 1-\frac{3-\theta}{2}\,s+O(s^2).
\label{eq:first}
\end{equation}
For independent positions \eqref{eq:poisson} gives instead
\begin{equation}
\frac{\sigma_{\mathrm P}^2}{\sigma^2}=\frac{k_0}{2\kappa}=\frac1{2s},
\label{eq:pratio}
\end{equation}
which grows as $n^{-1/2}$.

Equation \eqref{eq:J} also shows what premise 3 achieves. If $\kappa_0$ kept a nonzero value while $\kappa\to0$, the term $\kappa_0^2/\kappa$ would diverge. Carriers that are present at $T_0$ and vanish on cooling would take over part of the screening during freezing and leave long-range charge fluctuations behind.

\subsection*{Problem 5. Range of concentrations}

Define the length $\ell=e^2/(4\pi\varepsilon k_BT_0)$, at which two unit charges interact with energy $k_BT_0$. Show that
\begin{equation}
\Gamma=k_0\ell=\left(\frac N{N_*}\right)^{1/2},\qquad \frac{\sigma}{k_BT_0}=\left(\frac{N}{N_*}\right)^{1/4},\qquad N_*=\frac1{4\pi\ell^3},
\label{eq:range}
\end{equation}
and deduce the range of $N$ that premise 1 allows.

\paragraph{Solution.} The definition of $k_0$ can be written $k_0^2=4\pi\ell N$. Therefore $\Gamma^2=k_0^2\ell^2=4\pi\ell^3N=N/N_*$. Equation \eqref{eq:sigma} divided by $(k_BT_0)^2$ reads $\sigma^2/(k_BT_0)^2=k_0\ell=\Gamma$, which gives the second relation.

At a distance $1/k_0$ from an impurity, the screened interaction with another unit charge has magnitude $\Gamma\exp(-1)\,k_BT_0$. The Boltzmann factor at this distance can be expanded to first order if $\Gamma\ll1$. Premise 1 thus restricts the result to $N\ll N_*$, and there $\sigma$ lies below $k_BT_0$.

\subsection*{Problem 6. Copper--zinc antisites in Cu$_2$ZnSnS$_4$}

In a model of Cu$_2$ZnSnS$_4$ the exchange of Cu and Zn between their sites stops at $T_0=530$~K. The relative permittivity is assumed to be $\varepsilon_r=8$, and the total concentration of isolated charged antisites is assumed to be $N=10^{16}\ \mathrm{cm^{-3}}$. Neighbouring antisites bound into pairs are left out of the model. Find the unscreened amplitude, check premise 1, and follow the amplitude at $T=300$~K as compensation becomes complete.

\paragraph{Solution.} \emph{Charges.} The model assigns the charge $+e$ to Cu and $+2e$ to Zn. Cu on a Zn site is then an acceptor of charge $-e$, and Zn on a Cu site is a donor of charge $+e$. Each exchange creates one of both, so exchange alone gives $N_D=N_A=N/2$ and complete compensation.

\emph{Range.} The interaction length is $\ell=3.94$~nm, and \eqref{eq:range} gives $N_*=1.30 \times 10^{18}\ \mathrm{cm^{-3}}$. The coupling is $\Gamma=0.0877$, less than one tenth. For antisite concentrations near or above $N_*$ the condition $\Gamma\ll1$ is violated, and \eqref{eq:sigma} may not be used.

\emph{Amplitude.} The correlation length is $1/k_0=44.9$~nm. With $k_BT_0=45.7$~meV, \eqref{eq:sigma} yields
\begin{equation}
\sigma=k_BT_0\,\Gamma^{1/2}=13.5\ \mathrm{meV}.
\end{equation}

\emph{Residual carriers.} Let a small excess of one antisite kind supply carriers of concentration $n$. The table lists $\sigma_n$ from \eqref{eq:ratio} and, for the same $N$ and $n$, the value $\sigma_{\mathrm P}$ that \eqref{eq:pratio} assigns to independent positions. Both columns use the linear screening of premise 3.

\begin{center}
\begin{tabular}{ccc}
\hline
$n/N$ & $\sigma_n$ (meV) & $\sigma_{\mathrm P}$ (meV)\\
\hline
$0.01$ & $12.5$ & $26.2$\\
$0.001$ & $13.2$ & $46.7$\\
$0.0001$ & $13.4$ & $83.0$\\
\hline
\end{tabular}
\end{center}

From the first row to the last, $\sigma_{\mathrm P}$ rises by the factor $3.16$, in accordance with its growth as $n^{-1/4}$. The correlated amplitude $\sigma_n$ approaches $\sigma$ from below, and in the last row it differs from $\sigma$ by $0.80$ per cent. In this model the amplitude at complete compensation is set by $N$, $\varepsilon$ and the freezing temperature, and the carrier concentration drops out.